# What pinning one node does to an all-Neumann Poisson problem: a program that tests the result

```python
"""Result under test: an all-Neumann Poisson system A phi = b with total source
Q = sum(b) != 0 has no solution; replacing the equation of node k by phi_k = 0
solves A phi = b - Q e_k, i.e. a compensating charge -Q sits at the pinned node.
A: conservative finite-volume matrix, phi: potential (V), b: cell charge plus
entering boundary flux (units of e; per nm^2 in 1D, per nm in 2D).
Lengths in nm, energies in eV, eps in e/(V nm). Electron energy is -phi.
Example: 8 nm silicon film, Poisson-Schrodinger at fixed electron number."""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve
from scipy.special import ive

EPS0 = const.epsilon_0 / const.e * 1e-9
EPS = 11.7 * EPS0
EPS_OX = 3.9 * EPS0
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/2m0, eV nm^2
KB = const.k / const.e
WIDTH, SHEET, TEMP = 8.0, 0.05, 300.0                    # nm, 1/nm^2, K
# (confinement mass, in-plane density-of-states mass, valley count)
VALLEYS = [(0.916, 0.19, 2), (0.19, np.sqrt(0.19 * 0.916), 4)]


def film_matrix(cells, h):
    """Zero-flux finite-volume matrix on cells+1 nodes."""
    A = np.zeros((cells + 1, cells + 1))
    for i in range(cells):
        A[i:i + 2, i:i + 2] += EPS / h * np.array([[1, -1], [-1, 1]])
    return A


def solve_pinned(A, b, k, value=0.0):
    """Keep every equation except number k, which becomes phi_k = value."""
    keep = np.arange(len(b)) != k
    phi = np.full(len(b), float(value))
    phi[keep] = np.linalg.solve(A[np.ix_(keep, keep)],
                                b[keep] - A[keep, k] * value)
    return phi


def solve_zero_mean(A, b, volumes):
    """Bordered system with a Lagrange multiplier for zero mean potential."""
    m = len(b)
    M = np.zeros((m + 1, m + 1))
    M[:m, :m], M[:m, m], M[m, :m] = A, volumes, volumes
    return np.linalg.solve(M, np.append(b, 0.0))[:m]


def gauss_potential(b, h):
    """No matrix: integrate charge to D, then D to potential."""
    D = np.cumsum(b)[:-1]
    return -np.concatenate([[0.0], np.cumsum(D)]) * h / EPS


def same_up_to_constant(f, g, tol=1e-8):
    return np.ptp(f - g) < tol


def field_jump(phi, k, h):
    """Field right of node k minus field left of it, one-sided slopes, V/nm."""
    right = (-3 * phi[k] + 4 * phi[k + 1] - phi[k + 2]) / (2 * h)
    left = 0.0
    if k > 0:
        left = (3 * phi[k] - 4 * phi[k - 1] + phi[k - 2]) / (2 * h)
    return left - right


def subbands(phi, mass, h, count=8):
    """Hard-wall levels and normalized wavefunctions on the interior nodes."""
    t = KIN / (mass * h * h)
    inner = phi[1:-1]
    energy, psi = eigh_tridiagonal(2 * t - inner, -t * np.ones(len(inner) - 1),
                                   select='i', select_range=(0, count - 1))
    return energy, psi / np.sqrt(h)


def self_consistent(closure, cells=160, temp=TEMP):
    """closure: 'gates', 'uniform', or the pin position in nm."""
    h = WIDTH / cells
    A = film_matrix(cells, h)
    volumes = np.full(cells + 1, h)
    volumes[[0, -1]] = h / 2
    kT = KB * temp
    phi = np.zeros(cells + 1)
    for _ in range(2000):
        solved = [subbands(phi, v[0], h) for v in VALLEYS]
        dos = [v[2] * v[1] / (2 * np.pi * KIN) for v in VALLEYS]

        def filling(fermi):
            return [d * kT * np.logaddexp(0, (fermi - s[0]) / kT)
                    for d, s in zip(dos, solved)]
        fermi = brentq(lambda f: sum(o.sum() for o in filling(f)) - SHEET,
                       -5, 5, xtol=1e-14)
        density = np.zeros(cells + 1)
        for occ, s in zip(filling(fermi), solved):
            density[1:-1] += s[1]**2 @ occ
        charge = -density * h
        if closure == 'gates':
            b = charge.copy()
            b[[0, -1]] += SHEET / 2
            new = gauss_potential(b, h)
        elif closure == 'uniform':
            new = solve_zero_mean(A, charge, volumes)
        else:
            new = solve_pinned(A, charge, int(round(closure / h)))
        change = (new - new.mean()) - phi
        if np.abs(change).max() < 1e-10:
            break
        phi = phi + 0.15 * change
    else:
        raise AssertionError("self-consistency not reached")
    x = np.linspace(0, WIDTH, cells + 1)
    centroid = (density * x).sum() * h / SHEET
    spread = np.sqrt((density * (x - centroid)**2).sum() * h / SHEET)
    (e, psi), (ep, _) = solved
    return dict(phi=new, charge=charge, density=density, x=x, h=h, A=A,
                volumes=volumes, e=e, psi=psi, gap=e[1] - e[0],
                primed=ep[0] - e[0], fermi=fermi - e[0],
                centroid=centroid, spread=spread)


# ---------- algebra of the pin, on an irregular conservative network ----------
rng = np.random.default_rng(3)
links = np.triu(rng.uniform(0.1, 2.0, (12, 12)), 1)
links = links + links.T
network = np.diag(links.sum(1)) - links
load = rng.normal(size=12) + 0.4
net = load.sum()
assert abs(net) > 0.1
for k in (0, 5, 11):
    extra = network @ solve_pinned(network, load, k) - load
    assert np.allclose(extra, -net * np.eye(12)[k], atol=1e-10)
best = np.linalg.lstsq(network, load, rcond=1e-10)[0]
assert np.isclose(np.linalg.norm(network @ best - load), abs(net) / np.sqrt(12))
for penalty in (1e-2, 1.0, 1e4):
    P = network.copy()
    P[4, 4] += penalty
    soft = np.linalg.solve(P, load)
    extra = network @ soft - load
    assert np.allclose(extra, -net * np.eye(12)[4], atol=1e-7)
    assert np.isclose(penalty * soft[4], net, rtol=1e-7)

# Ghost-node stencil: rows at the ends are doubled, so trapezoid weights count
cells, h = 40, WIDTH / 40
x40 = np.linspace(0, WIDTH, cells + 1)
ghost = (2 * np.eye(41) - np.eye(41, k=1) - np.eye(41, k=-1)) * EPS / h**2
ghost[0, 1] *= 2
ghost[-1, -2] *= 2
rho = 0.01 * (1 + x40 / WIDTH)
for k, weight in ((0, h / 2), (13, h)):
    defect = (ghost @ solve_pinned(ghost, rho, k) - rho)[k]
    assert np.isclose(defect * weight, -0.01 * 1.5 * WIDTH, rtol=1e-9)

# Uniform charge: pinned solve against the continuum field with a sheet at the pin
A40 = film_matrix(cells, h)
vol40 = np.full(41, h)
vol40[[0, -1]] = h / 2
k = 13
flat = solve_pinned(A40, 0.01 * vol40, k)
xk = x40[k]
continuum = np.where(x40 < xk, xk**2 - x40**2,
                     (WIDTH - xk)**2 - (WIDTH - x40)**2) * 0.01 / (2 * EPS)
assert np.allclose(flat, continuum, atol=1e-10)

# ---------- silicon film ----------
for mass in (0.916, 0.19):
    box = subbands(np.zeros(161), mass, WIDTH / 160)[0][0]
    assert np.isclose(box, KIN / mass * (np.pi / WIDTH)**2, rtol=1e-3)

gates = self_consistent('gates')
uniform = self_consistent('uniform')
pins = {p: self_consistent(p) for p in (0.0, 2.0, 4.0)}

print("Si film thickness = %.1f nm, T = %.0f K" % (WIDTH, TEMP))
print("electron sheet density = %.2e cm^-2" % (SHEET * 1e14))
print("Si permittivity = %.4f e/(V nm)" % EPS)
print("sheet field e*N/eps = %.3f MV/cm" % (10 * SHEET / EPS))
print("field from 1%% charge mismatch = %.4f MV/cm" % (0.1 * SHEET / EPS))
print("E1-E0 (heavy), E0'-E0 in meV; centroid, rms spread in nm")


def row(name, s):
    print("%-12s %6.2f %6.2f  %5.3f %5.3f" % (
        name, 1e3 * s['gap'], 1e3 * s['primed'], s['centroid'], s['spread']))


row("double gate", gates)
row("uniform bg", uniform)
for p, s in pins.items():
    row("pin %.0f nm" % p, s)
for p, s in pins.items():
    k = int(round(p / s['h']))
    jump = field_jump(s['phi'], k, s['h'])
    assert np.isclose(EPS * jump, SHEET, rtol=2e-3)
    with_sheet = s['charge'].copy()
    with_sheet[k] += SHEET
    assert same_up_to_constant(s['phi'], gauss_potential(with_sheet, s['h']))
    print("pin %.0f nm: field jump %.3f MV/cm, charge %+.3e e/cm^2"
          % (p, 10 * jump, EPS * jump * 1e14))
background = uniform['charge'] + SHEET * uniform['volumes'] / WIDTH
assert same_up_to_constant(uniform['phi'],
                           gauss_potential(background, uniform['h']))
gaps = [s['gap'] for s in (gates, uniform, pins[2.0], pins[4.0])]
assert min(abs(a - gaps[0]) for a in gaps[1:]) > 1e-3

# Same frozen electrons: pins disagree by a capacitor field; balanced flux cures it
A, hh, frozen = gates['A'], gates['h'], gates['charge']
difference = solve_pinned(A, frozen, 80) - solve_pinned(A, frozen, 0)
slope = np.diff(difference) / hh
assert np.allclose(slope[:80], SHEET / EPS, atol=1e-8)
assert np.allclose(slope[80:], 0, atol=1e-8)
balanced = frozen.copy()
balanced[[0, -1]] += SHEET / 2
for k in (0, 37, 80, 160):
    assert same_up_to_constant(solve_pinned(A, balanced, k), gates['phi'])
print("frozen electrons, pin 4 vs pin 0 nm: %.4f V apart"
      % np.ptp(difference))

coarse = self_consistent(4.0, cells=80)
assert np.isclose(coarse['gap'], pins[4.0]['gap'], rtol=1e-2)
print("pin 4 nm, E1-E0 at h=0.10, 0.05 nm: %.3f, %.3f meV"
      % (1e3 * coarse['gap'], 1e3 * pins[4.0]['gap']))


# ---------- mesh divergence in two and three dimensions ----------
def pin_above_mean(n, dim, total, where):
    """Uniform charge in a zero-flux box of side WIDTH, one cell pinned."""
    path = sp.diags([-np.ones(n - 1), np.r_[1, 2 * np.ones(n - 2), 1],
                     -np.ones(n - 1)], [-1, 0, 1])
    lap = path
    for _ in range(dim - 1):
        lap = sp.kron(lap, sp.identity(n)) + sp.kron(
            sp.identity(lap.shape[0]), path)
    size = n**dim
    A = (EPS * (WIDTH / n)**(dim - 2) * lap).tocsr()
    k = size // 2 if where == 'centre' else 0
    keep = np.flatnonzero(np.arange(size) != k)
    phi = spsolve(A[keep][:, keep].tocsc(), np.full(size - 1, total / size),
                  permc_spec='MMD_AT_PLUS_A')
    return -phi.sum() / size


line = SHEET * WIDTH
print("wire section %.0f x %.0f nm, %.2f electrons/nm" % (WIDTH, WIDTH, line))
for where, factor in (('centre', 1), ('corner', 4)):
    v = [pin_above_mean(n, 2, -line, where) for n in (15, 45, 135)]
    law = factor * line * np.log(3) / (2 * np.pi * EPS)
    assert np.allclose(np.diff(v), law, rtol=1e-2)
    print("%s pin above mean, n=15,45,135: %.4f %.4f %.4f V"
          % (where, *v))
    print("  rise per threefold refinement, law: %.4f V" % law)
lattice = quad(lambda t: ive(0, 2 * t)**3, 0, 1)[0] + quad(
    lambda t: ive(0, 2 * t)**3, 1, np.inf)[0]
v3 = [pin_above_mean(n, 3, -1.0, 'centre') for n in (9, 19)]
law3 = lattice / EPS * (19 - 9) / WIDTH
assert np.isclose(v3[1] - v3[0], law3, rtol=2e-2)
print("cubic-lattice Green constant = %.5f" % lattice)
print("cube, 1 electron, n=9,19: %.4f %.4f V; law rise %.4f V"
      % (*v3, law3))

# ---------- cure: charge that responds at fixed Fermi level ----------
m, length, vt = 800, 40.0, KB * TEMP
hd = length / m
Ad = film_matrix(m, hd)
vold = np.full(m + 1, hd)
vold[[0, -1]] = hd / 2
donors = np.where(np.linspace(0, length, m + 1) < length / 2, 1e-3, 1e-4)


def respond(k=None, value=0.0):
    """Newton solution with Boltzmann electrons n = 1e-3 exp(phi/vt) per nm^3."""
    phi = np.zeros(m + 1)
    if k is not None:
        phi[k] = value
    free = np.arange(m + 1) != (-1 if k is None else k)
    for _ in range(100):
        n = 1e-3 * np.exp(phi / vt)
        residual = Ad @ phi - (donors - n) * vold
        J = Ad + np.diag(n * vold / vt)
        step = np.linalg.solve(J[np.ix_(free, free)], -residual[free])
        phi[free] += step
        if np.abs(step).max() < 1e-11:
            return phi, ((donors - 1e-3 * np.exp(phi / vt)) * vold).sum()
    raise AssertionError("Newton did not converge")


free_phi, free_net = respond()
assert abs(free_net) < 1e-8 * (donors * vold).sum()
pin_phi, pin_net = respond(200, 0.05)
pin_sheet = EPS * field_jump(pin_phi, 200, hd)
assert np.isclose(pin_sheet, -pin_net, rtol=2e-3) and pin_sheet > 1e-4
print("doped film %.0f nm, donors %.0e and %.0e cm^-3"
      % (length, donors[0] * 1e21, donors[-1] * 1e21))
print("no pin: potential step %.4f V, |net|/donors < 1e-8"
      % (free_phi[0] - free_phi[-1]))
print("natural potential at 10 nm = %.5f V" % free_phi[200])
print("pinned there to 0.05 V: net %.3e, pin %+.3e e/cm^2"
      % (pin_net * 1e14, pin_sheet * 1e14))

# ---------- size of what the film model leaves out (rough inputs) ----------
barrier, mass_ox, t_ox, alpha = 3.1, 0.5, 2.0, 0.5   # eV, m0, nm, 1/eV
print("rough inputs: barrier %.1f eV, oxide mass %.1f m0," % (barrier, mass_ox))
print("  oxide %.1f nm, nonparabolicity %.1f /eV" % (t_ox, alpha))
kappa = np.sqrt(mass_ox * barrier / KIN)
psi = gates['psi']
wall_slopes = (psi[0]**2 + psi[-1]**2) / hh**2
shift = -KIN / 0.916 * wall_slopes * mass_ox / (0.916 * kappa)
kinetic = gates['e'] + (psi**2 * gates['phi'][1:-1, None]).sum(0) * hh
# gates['e'] belongs to the mean-free potential, so restore the same zero
kinetic -= gates['phi'].mean()
assert 0 < kinetic[0] < 0.1
peak = gates['density'].max()
distance = gates['x'][:81][np.argmax(gates['density'][:81])]
coulomb = 1 / (4 * np.pi * EPS)
exchange = coulomb * (3 * np.pi**2 * peak / 2)**(1 / 3) / np.pi
image = coulomb * (EPS - EPS_OX) / (EPS + EPS_OX) / (4 * distance)
speed = np.sqrt(4 * KIN * kinetic[0] / 0.916) * np.sqrt(
    const.e / const.m_e) / np.sqrt(2 * KIN)              # m/s
attempts = speed * 1e9 / (2 * WIDTH)
leak = SHEET * 1e14 * const.e * attempts * np.exp(-2 * kappa * t_ox)
hot_gates = self_consistent('gates', temp=400.0)
hot_pin = self_consistent(4.0, temp=400.0)
print("E_F - E0 = %.1f meV, kT = %.1f meV" % (1e3 * gates['fermi'], 1e3 * vt))
print("oxide penetration (first order, potential held fixed): E0 %.2f, E1 %.2f meV" % tuple(1e3 * shift[:2]))
print("exchange (T=0, local, all electrons in heavy-mass valleys) about %.0f meV" % (1e3 * exchange))
print("image energy %.1f nm from a single Si/oxide face, no gates, about %.0f meV"
      % (distance, 1e3 * image))
print("nonparabolicity alpha*kinetic(E1) = %.2f %%" % (100 * alpha * kinetic[1]))
print("face field: Si %.2f, oxide %.2f MV/cm"
      % (5 * SHEET / EPS, 5 * SHEET / EPS_OX))
print("potential range in film: gates %.3f, pin 4 nm %.3f V"
      % (np.ptp(gates['phi']), np.ptp(pins[4.0]['phi'])))
print("gate leakage per face, only for the oxide mass above, about %.0e A/cm^2" % leak)
print("doping 1e15 cm^-3 / electrons = %.1e" % (1e-6 * WIDTH / SHEET))
print("400 K E1-E0: gates %.2f, pin 4 nm %.2f meV"
      % (1e3 * hot_gates['gap'], 1e3 * hot_pin['gap']))
print("all good")
```

It prints:

```
Si film thickness = 8.0 nm, T = 300 K
electron sheet density = 5.00e+12 cm^-2
Si permittivity = 0.6466 e/(V nm)
sheet field e*N/eps = 0.773 MV/cm
field from 1% charge mismatch = 0.0077 MV/cm
E1-E0 (heavy), E0'-E0 in meV; centroid, rms spread in nm
double gate    6.95  29.04  4.000 1.951
uniform bg    14.62  24.91  4.000 1.717
pin 0 nm      54.26  55.20  2.436 1.530
pin 2 nm      46.79  41.79  2.880 1.468
pin 4 nm      32.69  26.50  4.000 1.440
pin 0 nm: field jump 0.773 MV/cm, charge +5.000e+12 e/cm^2
pin 2 nm: field jump 0.773 MV/cm, charge +5.000e+12 e/cm^2
pin 4 nm: field jump 0.773 MV/cm, charge +5.000e+12 e/cm^2
frozen electrons, pin 4 vs pin 0 nm: 0.3093 V apart
pin 4 nm, E1-E0 at h=0.10, 0.05 nm: 32.698, 32.693 meV
wire section 8 x 8 nm, 0.40 electrons/nm
centre pin above mean, n=15,45,135: 0.2967 0.4050 0.5131 V
  rise per threefold refinement, law: 0.1082 V
corner pin above mean, n=15,45,135: 0.9546 1.3867 1.8193 V
  rise per threefold refinement, law: 0.4327 V
cubic-lattice Green constant = 0.25273
cube, 1 electron, n=9,19: 0.3962 0.8847 V; law rise 0.4886 V
doped film 40 nm, donors 1e+18 and 1e+17 cm^-3
no pin: potential step 0.0467 V, |net|/donors < 1e-8
natural potential at 10 nm = -0.00185 V
pinned there to 0.05 V: net -2.332e+12, pin +2.330e+12 e/cm^2
rough inputs: barrier 3.1 eV, oxide mass 0.5 m0,
  oxide 2.0 nm, nonparabolicity 0.5 /eV
E_F - E0 = -24.6 meV, kT = 25.9 meV
oxide penetration (first order, potential held fixed): E0 -1.61, E1 -2.71 meV
exchange (T=0, local, all electrons in heavy-mass valleys) about 19 meV
image energy 1.8 nm from a single Si/oxide face, no gates, about 9 meV
nonparabolicity alpha*kinetic(E1) = 1.48 %
face field: Si 0.39, oxide 1.16 MV/cm
potential range in film: gates 0.089, pin 4 nm 0.045 V
gate leakage per face, only for the oxide mass above, about 3e-05 A/cm^2
doping 1e15 cm^-3 / electrons = 1.6e-04
400 K E1-E0: gates 6.83, pin 4 nm 33.35 meV
all good
```
